# Methyl saturation density on a surface, with growth, softness and pairing estimates: verification in Python

```python
"""Saturation density of surface methyl groups modelled as hard discs.

Result under test: for discs of diameter d on a plane, the number density n obeys
  n <= 2/(sqrt(3) d^2)            for every packing (hexagonal limit),
  n >= 2/(3 sqrt(3) d^2)          for every saturated packing (no room left),
and random sequential adsorption jams between these limits, near 4.35 per nm^2
for d = 0.4 nm. Simulations use d = 1 as the unit of length.
Growth example: m methyls kept and h hydroxyls consumed per nm^2 give
(m + h)/3 aluminium atoms per nm^2 and cycle.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.spatial import Delaunay, cKDTree
from scipy.special import gamma

rng = np.random.default_rng(20)
radius_nm = 0.2
diameter_nm = 2 * radius_nm
upper_reduced = 2 / np.sqrt(3)
lower_reduced = 2 / (3 * np.sqrt(3))


def jam(box, dim):
    """Random sequential adsorption until no cell can hold another centre."""
    side = 0.5
    axis = np.arange(int(round(box / side))) * side
    cells = np.stack(np.meshgrid(*[axis] * dim, indexing="ij"), -1).reshape(-1, dim)
    offsets = np.stack(np.meshgrid(*[[0, 1]] * dim, indexing="ij"), -1).reshape(-1, dim)
    centres = np.empty((0, dim))
    while len(cells):
        chosen = cells[rng.integers(len(cells), size=len(cells))]
        trials = (chosen + side * rng.random(chosen.shape)) % box
        if len(centres):
            nearest = cKDTree(centres, boxsize=box).query(trials)[0]
            trials = trials[nearest >= 1]
        added = np.empty((len(trials), dim))
        count = 0
        for point in trials:
            gap = np.abs(added[:count] - point)
            gap = np.minimum(gap, box - gap)
            if count == 0 or (gap**2).sum(1).min() >= 1:
                added[count] = point
                count += 1
        centres = np.vstack([centres, added[:count]])
        side /= 2
        cells = (cells[:, None, :] + side * offsets[None]).reshape(-1, dim)
        nearest = cKDTree(centres, boxsize=box).query((cells + side / 2) % box)[0]
        # a cell is dropped only if one disc excludes the whole of it
        cells = cells[nearest + side * np.sqrt(dim) / 2 >= 1]
    return centres


def mean_and_error(values):
    values = np.asarray(values)
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


# The adsorption routine in one dimension against Renyi's integral.
def renyi_integrand(t):
    inner = quad(lambda u: -np.expm1(-u) / u if u > 0 else 1.0, 0, t)[0]
    return np.exp(-2 * inner)


renyi = quad(renyi_integrand, 0, 1)[0] + quad(renyi_integrand, 1, np.inf)[0]
line_mean, line_error = mean_and_error([len(jam(1000, 1)) / 1000 for _ in range(10)])
assert line_error < 0.005
assert abs(line_mean - renyi) < 5 * line_error

# Jamming in two dimensions, for two box sizes.
small_mean, small_error = mean_and_error([len(jam(20, 2)) / 400 for _ in range(30)])
box = 40
layers = [jam(box, 2) for _ in range(18)]
jam_mean, jam_error = mean_and_error([len(layer) / box**2 for layer in layers])
assert abs(small_mean - jam_mean) < 5 * np.hypot(small_error, jam_error)
assert lower_reduced < jam_mean < upper_reduced

# Independent check of one layer by its periodic Delaunay triangles.
layer = layers[0]
copies = np.vstack([layer + box * np.array([i, j]) for i in (-1, 0, 1) for j in (-1, 0, 1)])
copies = copies[((copies > -4) & (copies < box + 4)).all(1)]
corners = copies[Delaunay(copies).simplices]
middle = corners.mean(1)
corners = corners[((middle >= 0) & (middle < box)).all(1)]
edges = corners - np.roll(corners, 1, axis=1)
lengths = np.sqrt((edges**2).sum(2))
areas = 0.5 * np.abs(edges[:, 0, 0] * edges[:, 1, 1] - edges[:, 0, 1] * edges[:, 1, 0])
circumradii = lengths.prod(1) / (4 * areas)
assert len(corners) == 2 * len(layer)
assert abs(areas.sum() - box**2) < 1e-6
assert lengths.min() >= 1 - 1e-9 and circumradii.max() <= 1 + 1e-9

# Extreme areas of all triangles with sides >= d and circumradius <= d.
allowed_areas = []
for first in range(1, 179):
    for second in range(1, 180 - first):
        sines = np.sin(np.radians([first, second, 180 - first - second]))
        smallest_radius = 1 / (2 * sines.min())
        if smallest_radius <= 1 + 1e-12:
            allowed_areas += [2 * R**2 * sines.prod() for R in (smallest_radius, 1.0)]
area_min, area_max = min(allowed_areas), max(allowed_areas)
assert abs(1 / (2 * area_min) - upper_reduced) < 1e-9
assert abs(1 / (2 * area_max) - lower_reduced) < 1e-9


def lattice(spacing):
    """Counted density and largest distance to a centre in a triangular lattice."""
    size = np.array([12 * spacing, 7 * np.sqrt(3) * spacing])
    cell = np.array([[i, j * np.sqrt(3)] for i in range(12) for j in range(7)])
    points = spacing * np.vstack([cell, cell + [0.5, np.sqrt(3) / 2]])
    probes = rng.random((20000, 2)) * size
    probes = np.vstack([probes, [spacing / 2, spacing / (2 * np.sqrt(3))]])
    tree = cKDTree(points, boxsize=size)
    return len(points) / size.prod(), tree.query(probes)[0].max()


dense_density, dense_hole = lattice(1.0)
sparse_density, sparse_hole = lattice(np.sqrt(3))
assert abs(dense_density - upper_reduced) < 1e-9 and dense_hole < 1
assert abs(sparse_density - lower_reduced) < 1e-9 and sparse_hole <= 1 + 1e-9
assert lattice(1.01 * np.sqrt(3))[1] > 1

# Densities for methyl discs, per nm^2.
methyl = {
    "sparsest saturated": lower_reduced / diameter_nm**2,
    "random jamming": jam_mean / diameter_nm**2,
    "hexagonal": upper_reduced / diameter_nm**2,
}
assert abs(methyl["random jamming"] - 4.4) < 0.1
assert abs(methyl["hexagonal"] - 7.2) < 0.05

# Alumina growth from trimethylaluminium and water; rough typical inputs.
temperature = 573.0
hydroxyl = 4.0
film_density = 3.0
molar_mass = 2 * 26.982 + 3 * 15.999


def growth(kept_methyl):
    aluminium = (kept_methyl + hydroxyl) / 3
    mass = aluminium / 2 * molar_mass / constants.N_A
    return aluminium, mass / (film_density * 1e-21)


for kept in methyl.values():
    methane = kept + hydroxyl
    # carbon and hydrogen balances of the full cycle: Al(CH3)3 + water -> methane
    al_atoms, o_atoms = np.linalg.solve([[3, 0], [9, 2]], [methane, 4 * methane])
    assert abs(al_atoms - growth(kept)[0]) < 1e-12
    assert abs(o_atoms / al_atoms - 1.5) < 1e-12


# Softness: hard disc with the same second virial coefficient in two dimensions.
# Rough estimate: the repulsion is assumed to start at d = 0.40 nm; a larger onset
# or a deeper well gives a smaller density factor.
def effective_square(reduced_energy, end):
    def integrand(r):
        return -2 * r * np.expm1(-reduced_energy(r))
    total = quad(integrand, 1e-6, 1, limit=200)[0]
    return total + (quad(integrand, 1, end)[0] if end > 1 else 0.0)


assert abs(effective_square(lambda r: r**-12.0, np.inf) - gamma(5 / 6)) < 1e-6
well_kelvin = 100.0
well_ev = well_kelvin * constants.k / constants.e
soft_square = effective_square(
    lambda r: well_kelvin / temperature * (r**-6.0 - 1) ** 2, 1)
assert 0 < soft_square < 1


def pair_density(sites_per_nm2, size=20):
    """Methyls per nm^2 when touching pairs try 36 random angles at each random site."""
    area_nm2 = (size * diameter_nm) ** 2
    sites = rng.random((int(round(sites_per_nm2 * area_nm2)), 2)) * size
    discs = np.empty((2 * size**2, 2))
    count = 0
    for site in sites:
        angle = np.pi * rng.random(36)
        arm = 0.5 * np.stack([np.cos(angle), np.sin(angle)], 1)
        gap = discs[:count] - site
        gap -= size * np.round(gap / size)
        near = gap[(gap**2).sum(1) < 2.25]
        free = np.ones(36, bool)
        if len(near):
            for sign in (1, -1):
                squares = ((sign * arm[:, None] - near[None]) ** 2).sum(2)
                free &= (squares >= 1).all(1)
        if free.any():
            best = arm[np.argmax(free)]
            discs[count:count + 2] = np.array([site + best, site - best]) % size
            count += 2
    discs = discs[:count]
    assert cKDTree(discs, boxsize=size).query(discs, k=2)[0][:, 1].min() > 1 - 1e-9
    return count / area_nm2


pairs_sites, pairs_sites_error = mean_and_error([pair_density(hydroxyl) for _ in range(12)])
pairs_dense, pairs_dense_error = mean_and_error([pair_density(200.0) for _ in range(3)])
assert pairs_sites < pairs_dense < methyl["hexagonal"]

print(f"disc radius: {radius_nm:.2f} nm; disc area: {np.pi * radius_nm**2:.4f} nm^2")
print(f"1D jamming coverage, simulated: {line_mean:.4f} +- {line_error:.4f}")
print(f"1D jamming coverage, Renyi integral: {renyi:.4f}")
print(f"2D runs: {len(layers)} boxes of side {box * diameter_nm:.0f} nm")
print(f"discs in all these boxes: {sum(len(item) for item in layers)}")
print(f"2D jamming coverage: {jam_mean * np.pi / 4:.4f} +- {jam_error * np.pi / 4:.4f}")
print(f"2D jamming coverage, box side 8 nm: {small_mean * np.pi / 4:.4f}"
      f" +- {small_error * np.pi / 4:.4f}")
print(f"coverage shift, large minus small box: {(jam_mean - small_mean) * np.pi / 4:.4f}")
print(f"one layer: {len(layer)} discs, {len(corners)} Delaunay triangles")
print(f"its largest circumradius: {circumradii.max() * diameter_nm:.4f} nm")
print(f"smallest allowed triangle area: {area_min * diameter_nm**2:.4f} nm^2")
print(f"largest allowed triangle area: {area_max * diameter_nm**2:.4f} nm^2")
for name, value in methyl.items():
    print(f"{name}: coverage {value * np.pi * radius_nm**2:.4f}, "
          f"{value:.3f} per nm^2 = {value * 1e14:.2e} per cm^2")
print(f"standard error of jamming density: {jam_error / diameter_nm**2:.3f} per nm^2")
print(f"example temperature: {temperature:.0f} K")
print(f"hydroxyls consumed (rough input): {hydroxyl:.1f} per nm^2")
print(f"film density (rough input): {film_density:.1f} g/cm^3")
print(f"molar mass of Al2O3: {molar_mass:.2f} g/mol")
for name, value in methyl.items():
    aluminium, thickness = growth(value)
    print(f"{name}: Al {aluminium:.2f} per nm^2, growth {thickness:.3f} nm per cycle")
    print(f"  methyls per Al: {value / aluminium:.2f}; "
          f"hydroxyls needed at one per precursor: {value / 2:.2f} per nm^2")
for changed in (0.19, 0.21):
    scale = (radius_nm / changed) ** 2
    print(f"radius {changed:.2f} nm: jamming {methyl['random jamming'] * scale:.2f}, "
          f"hexagonal {methyl['hexagonal'] * scale:.2f} per nm^2")
print(f"methyl well depth (rough input): {well_ev:.4f} eV")
print(f"thermal energy kT: {constants.k * temperature / constants.e:.4f} eV")
print(f"effective soft diameter: {np.sqrt(soft_square) * diameter_nm:.3f} nm")
print(f"density factor from softness: {1 / soft_square:.2f}")
print(f"soft discs: jamming {methyl['random jamming'] / soft_square:.2f}, "
      f"hexagonal {methyl['hexagonal'] / soft_square:.2f} per nm^2")
print(f"pairs on 200 sites per nm^2: {pairs_dense:.2f} +- {pairs_dense_error:.2f}"
      " methyls per nm^2")
print(f"pairs on {hydroxyl:.0f} sites per nm^2: {pairs_sites:.2f} +- {pairs_sites_error:.2f}"
      " methyls per nm^2")
print("every check passed")
```

Running it gives:

```
disc radius: 0.20 nm; disc area: 0.1257 nm^2
1D jamming coverage, simulated: 0.7482 +- 0.0016
1D jamming coverage, Renyi integral: 0.7476
2D runs: 18 boxes of side 16 nm
discs in all these boxes: 20112
2D jamming coverage: 0.5485 +- 0.0010
2D jamming coverage, box side 8 nm: 0.5488 +- 0.0014
coverage shift, large minus small box: -0.0003
one layer: 1119 discs, 2238 Delaunay triangles
its largest circumradius: 0.3998 nm
smallest allowed triangle area: 0.0693 nm^2
largest allowed triangle area: 0.2078 nm^2
sparsest saturated: coverage 0.3023, 2.406 per nm^2 = 2.41e+14 per cm^2
random jamming: coverage 0.5485, 4.365 per nm^2 = 4.36e+14 per cm^2
hexagonal: coverage 0.9069, 7.217 per nm^2 = 7.22e+14 per cm^2
standard error of jamming density: 0.008 per nm^2
example temperature: 573 K
hydroxyls consumed (rough input): 4.0 per nm^2
film density (rough input): 3.0 g/cm^3
molar mass of Al2O3: 101.96 g/mol
sparsest saturated: Al 2.14 per nm^2, growth 0.060 nm per cycle
  methyls per Al: 1.13; hydroxyls needed at one per precursor: 1.20 per nm^2
random jamming: Al 2.79 per nm^2, growth 0.079 nm per cycle
  methyls per Al: 1.57; hydroxyls needed at one per precursor: 2.18 per nm^2
hexagonal: Al 3.74 per nm^2, growth 0.106 nm per cycle
  methyls per Al: 1.93; hydroxyls needed at one per precursor: 3.61 per nm^2
radius 0.19 nm: jamming 4.84, hexagonal 8.00 per nm^2
radius 0.21 nm: jamming 3.96, hexagonal 6.55 per nm^2
methyl well depth (rough input): 0.0086 eV
thermal energy kT: 0.0494 eV
effective soft diameter: 0.336 nm
density factor from softness: 1.42
soft discs: jamming 6.20, hexagonal 10.25 per nm^2
pairs on 200 sites per nm^2: 4.22 +- 0.02 methyls per nm^2
pairs on 4 sites per nm^2: 2.91 +- 0.03 methyls per nm^2
every check passed
```
